\section*{Mask Undercut in an Isotropic HF Etch of an Oxide Film}

\section*{Question}

A silicon dioxide film of thickness $d=500$ nm lies on silicon and is covered by a mask with a long straight edge. Buffered hydrofluoric acid removes the oxide at the same speed $r$ in every direction. The etch is run with 20 percent overetch: it lasts 20 percent longer than the time needed to clear the film in the open area.

Let $x$ be the horizontal distance under the mask, measured from its edge, and $z$ the depth below the top of the film. The undercut at a given depth is the value of $x$ reached by the etch front there. Take the mask and the silicon as inert, the rate as constant, and the opening as wide enough to be wetted. The speed is set by the surface reaction, not by the supply of acid.

\begin{enumerate}
\item[(a)] Find the distance $R=rt$ that the etch can travel in the total time $t$. For $r=100$ nm/min, find the time to clear and the total time.
\item[(b)] Derive the shape of the front under the mask.
\item[(c)] Calculate the undercut at the top and bottom of the film. Discuss small and large overetch.
\item[(d)] Someone argues that the bottom is exposed only during the overetch, so that its undercut is $0.20\times500=100$ nm. Find the error, and the angle at which the oxide wall meets the silicon.
\item[(e)] The etch time is held fixed. How do the undercuts change if the film is 480 or 520 nm thick, or if the bath is 1 K too warm or too cold? Take an activation energy of 0.35 eV and a nominal temperature of 298.15 K.
\item[(f)] Acid seeps along the underside of the mask, where a very thin layer etches at speed $kr$ with $k>1$. Find both undercuts as functions of $k$, and evaluate them for $k=1.2$. Find the bottom undercut for $k=3$.
\item[(g)] Judge the neglect of acid depletion and of silicon loss in a real process.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) Reach and time}

In the open area the front moves straight down and clears the film at $t_{\rm c}=d/r$. With the overetch fraction $f=0.20$ defined relative to this time,
\begin{equation}
t=(1+f)\frac{d}{r},\qquad R=rt=(1+f)d=1.20\times500\ \text{nm}=600\ \text{nm}.
\end{equation}
The times are $t_{\rm c}=500/100=5$ min and $t=600/100=6$ min. The 500 nm is the film thickness, not the total reach.

\subsection*{(b) Shape of the front}

In a short time $\mathrm dt$ the acid dissolves all oxide within a distance $r\,\mathrm dt$ of the surface it touches. Repeating this step shows that a point has dissolved by time $t$ if a path of length at most $rt$ joins it to the opening without leaving the film.

Take a point $(x,z)$ under the mask, $x>0$. Its distance from an open surface point $(s,0)$, with $s\le0$, is
\begin{equation}
\ell(s)=\sqrt{(x-s)^2+z^2}.
\end{equation}
Since $x-s\ge x$, the smallest value occurs at the mask edge, $s=0$. A displacement along the edge would only lengthen the path. The straight line from the edge to the point stays between $z=0$ and $z=d$, so it is an allowed path. The front is therefore
\begin{equation}
x^2+z^2=R^2,\qquad x\ge0,\quad 0\le z\le d.
\label{eq:front}
\end{equation}
The silicon cuts off the circle at $z=d$ but does not bend the part above it, because no shortest path passes through the silicon.

The result can be checked against the law of constant normal speed. Write the front as $x=X(z,R)=\sqrt{R^2-z^2}$. When $R$ grows by $\mathrm dR$, the wall moves by $\mathrm dR$ along its normal. The horizontal shift at fixed $z$ is larger by the factor $\sqrt{1+(\partial X/\partial z)^2}$, because the wall is inclined. The law thus requires
\begin{equation}
\frac{\partial X}{\partial R}=\sqrt{1+\left(\frac{\partial X}{\partial z}\right)^2}.
\end{equation}
The circle gives $\partial X/\partial R=R/X$ and $\partial X/\partial z=-z/X$, so the right-hand side is
\begin{equation}
\sqrt{1+\frac{z^2}{X^2}}=\frac{\sqrt{X^2+z^2}}{X}=\frac{R}{X},
\end{equation}
which equals the left-hand side.

\subsection*{(c) The two undercuts}

At the top, $z=0$ in Eq.~\eqref{eq:front} gives
\begin{equation}
u_{\rm top}=R=600\ \text{nm}=0.600\ \mu\text{m}.
\end{equation}
At the bottom, $z=d$ gives
\begin{align}
u_{\rm bot}&=\sqrt{R^2-d^2}=d\sqrt{(1+f)^2-1}=d\sqrt{2f+f^2},\\
u_{\rm bot}&=\sqrt{600^2-500^2}\ \text{nm}=\sqrt{110\,000}\ \text{nm}=332\ \text{nm}=0.332\ \mu\text{m}.
\end{align}

As an independent test, the shortest etch time from the open surface was found numerically on a grid of 10 nm spacing, with a finite set of step directions. It gave 600.0 nm at the top and 331.5 nm at the bottom, against 331.7 nm from the formula. A path made of grid steps cannot be shorter than the straight line, so the grid never predicts too early an arrival.

At the moment of clearing, $f=0$, the top undercut is already $d$ while the bottom undercut is zero. For $f\ll1$ the term $f^2$ is negligible beside $2f$, and $u_{\rm bot}\approx d\sqrt{2f}$: the undercut at the bottom starts as a square root, so even a small overetch matters. For $R\gg d$,
\begin{equation}
u_{\rm top}-u_{\rm bot}=R-R\sqrt{1-\frac{d^2}{R^2}}\approx\frac{d^2}{2R},
\end{equation}
which tends to zero. A long overetch makes the wall nearly vertical, at the price of a large undercut.

\subsection*{(d) Motion of the foot and wall angle}

The argument for 100 nm assumes that the foot of the wall moves along the silicon at speed $r$. But $r$ is the speed normal to the wall, and the wall is inclined. Differentiating $u_{\rm bot}^2=R^2-d^2$ with respect to time, with $d$ constant and $\mathrm dR/\mathrm dt=r$, gives
\begin{equation}
2u_{\rm bot}\frac{\mathrm du_{\rm bot}}{\mathrm dt}=2Rr
\quad\Longrightarrow\quad
\frac{\mathrm du_{\rm bot}}{\mathrm dt}=r\frac{R}{u_{\rm bot}}.
\label{eq:foot}
\end{equation}
This exceeds $r$ because $R>u_{\rm bot}$. At the end of the etch the ratio is $600/331.7=1.81$, and it was larger earlier, when the wall near the silicon was flatter. The foot therefore covers 332 nm while the reach grows by 100 nm. The formal divergence at $u_{\rm bot}=0$ means that the front touches the silicon tangentially. It is the speed of an intersection point, not of any material.

From $X=\sqrt{R^2-z^2}$, the slope at the foot is $|\partial X/\partial z|=d/u_{\rm bot}$. This is horizontal distance per unit height, so the angle $\theta$ between wall and silicon, measured through the remaining oxide, obeys
\begin{equation}
\tan\theta=\frac{u_{\rm bot}}{d}=\frac{331.7}{500}=0.663,\qquad \theta=33.6^\circ.
\end{equation}
The oxide ends in a wedge at the bottom. At the top, $\partial X/\partial z=0$ and the wall is vertical.

\subsection*{(e) Errors at fixed etch time}

\textit{Thickness.} With time and rate fixed, $R$ remains 600 nm, and so does the top undercut. At the bottom,
\begin{align}
d=480\ \text{nm}:&\quad u_{\rm bot}=\sqrt{600^2-480^2}\ \text{nm}=360\ \text{nm},\\
d=520\ \text{nm}:&\quad u_{\rm bot}=\sqrt{600^2-520^2}\ \text{nm}=299\ \text{nm}.
\end{align}
A thickness error of 4 percent shifts the bottom undercut by roughly 30 nm. The thicker film clears later and receives less overetch.

\textit{Temperature.} If the rate follows the Arrhenius law, the reach at temperature $T'$ is
\begin{equation}
R'=R\exp\left[\frac{E_{\rm a}}{k_{\rm B}}\left(\frac1T-\frac1{T'}\right)\right].
\end{equation}
For $+1$ K the rate rises by 4.7 percent, so $R'=628$ nm. The undercuts become
\begin{align}
+1\ \text{K}:&\quad u_{\rm top}=628\ \text{nm},\quad u_{\rm bot}=\sqrt{628.0^2-500^2}\ \text{nm}=380\ \text{nm},\\
-1\ \text{K}:&\quad u_{\rm top}=573\ \text{nm},\quad u_{\rm bot}=\sqrt{573.1^2-500^2}\ \text{nm}=280\ \text{nm}.
\end{align}
The bottom is more sensitive than the top. For a small relative rate error $\varepsilon$, $\delta R=\varepsilon R$, and Eq.~\eqref{eq:foot} gives $\delta u_{\rm bot}\approx(R/u_{\rm bot})\,\delta R=\varepsilon R^2/u_{\rm bot}$. The relative error at the bottom is thus $R^2/u_{\rm bot}^2=3.3$ times that at the top.

\subsection*{(f) Seepage under the mask}

Along the fast layer the front travels $kR$ in the given time, so
\begin{equation}
u_{\rm top}=kR.
\end{equation}
To reach a bottom point $(x,d)$, the etch may first follow the layer for a distance $s$, with $0\le s\le x$, and then cross the film in a straight line. Multiplied by $r$, the time needed is
\begin{equation}
L(s)=\frac{s}{k}+\sqrt{(x-s)^2+d^2},\qquad
\frac{\mathrm dL}{\mathrm ds}=\frac1k-\frac{x-s}{\sqrt{(x-s)^2+d^2}}.
\end{equation}
The last fraction decreases as $s$ grows, so $\mathrm dL/\mathrm ds$ increases. If it is not negative at $s=0$, the direct path is the fastest. At the original foot, $x=u_{\rm bot}$ and $\sqrt{x^2+d^2}=R$, so this condition reads
\begin{equation}
\frac1k\ge\frac{u_{\rm bot}}{R}
\quad\Longleftrightarrow\quad
k\le\frac{R}{u_{\rm bot}}=1.81.
\end{equation}
Up to this value the seepage leaves the bottom undercut unchanged.

For larger $k$ the minimum lies at $\mathrm dL/\mathrm ds=0$. Put $y=x-s$. Then $ky=\sqrt{y^2+d^2}$, and squaring gives
\begin{equation}
y=\frac{d}{\sqrt{k^2-1}},\qquad \sqrt{y^2+d^2}=\frac{kd}{\sqrt{k^2-1}}.
\end{equation}
Inserting $s=x-y$ into $L$,
\begin{equation}
L=\frac{x}{k}+\frac{d}{\sqrt{k^2-1}}\left(k-\frac1k\right)
=\frac{x}{k}+\frac{d\sqrt{k^2-1}}{k}.
\end{equation}
The foot is where $L=R$. Solving for $x$ gives the new bottom undercut
\begin{equation}
u_{\rm bot}^{(k)}=kR-d\sqrt{k^2-1},\qquad k>\frac{R}{u_{\rm bot}}.
\end{equation}
At the threshold, $\sqrt{k^2-1}=d/u_{\rm bot}$, and the formula returns $(R^2-d^2)/u_{\rm bot}=u_{\rm bot}$, so the two cases join without a jump.

For $k=1.2$ the top undercut is $1.2\times600=720$ nm and the bottom undercut stays at 332 nm. For $k=3$ the bottom undercut is $3\times600-500\sqrt8=386$ nm. An undercut that is too large at the top but not at the bottom is therefore compatible with moderate seepage, whereas a rate error alone changes both. The sign is not unique unless the thickness is known: a bath 1 K too warm acting on a 533 nm film gives 628 nm at the top and still 332 nm at the bottom, without any seepage.

\subsection*{(g) Comparison with a real process}

The model corresponds to thermal oxide on silicon in buffered HF near room temperature, for which 100 nm/min is a rough rate. The values used below, and the activation energy in (e), are also rough. Dissolving one SiO$_2$ unit takes six fluorine atoms, counted here as six HF. In the buffered bath the net reaction to (NH$_4$)$_2$SiF$_6$ takes four HF and two NH$_4$F, so this count overestimates the HF demand. With oxide density $\rho=2.2$ g/cm$^3$ and molar mass $M=60.08$ g/mol, the HF flux consumed at the surface is
\begin{equation}
J=\frac{6\rho r}{M}=3.66\times10^{-8}\ \text{mol}/(\text{cm}^2\,\text{s}).
\end{equation}
Diffusion over a length $\ell$ needs a concentration drop of order $J\ell/D$. Relative to a bulk concentration $c=4$ mol/L, and with $D=10^{-5}$ cm$^2$/s, the drop over $\ell=R$ is
\begin{equation}
\frac{JR}{Dc}=\frac{(3.66\times10^{-8})(6.00\times10^{-5})}{(10^{-5})(4\times10^{-3})}\approx5.5\times10^{-5},
\end{equation}
or about 0.0055 percent. This estimate omits geometrical factors and treats the fluoride species as one, but it leaves a wide margin for neglecting depletion inside the undercut. Across a stagnant liquid layer of 100 $\mu$m the same estimate gives 0.9 percent. This figure applies to the middle of a wide opening while oxide is still being removed there; at the mask edge the drop is then about half as large, because the mask consumes no acid. Once the film has cleared, the bare silicon consumes none either, only the wall draws acid, and the drop almost vanishes. The layer lies outside the undercut, so it slows all parts of the wall by nearly the same factor and acts like a rate error. If the rate is proportional to the concentration, the full 0.9 percent applied for the whole etch is an upper bound: by part (e) it shortens the top undercut by about 6 nm and the bottom undercut by about 10 nm, and lowers the wall angle by less than $1^\circ$. If oxide etches 1000 times faster than silicon, the one minute of overetch removes 0.1 nm of silicon.

For the error sizes assumed here, temperature and seepage under the mask shift the undercuts most. An error of 1 K moves the bottom undercut by about 50 nm at fixed time, and seepage with the illustrative value $k=1.2$ adds 120 nm at the top. If the mask lifts from oxide that it still covers, it exposes new surface to the acid, and the geometry used here no longer holds. The remaining figures are listed in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Film thickness d: 500 nm
Overetch: 20 %
Etch reach R: 600.0 nm
Top undercut: 600.0 nm
Bottom undercut: 331.7 nm
Top undercut, main result in um: 0.600 um
Bottom undercut, main result in um: 0.332 um
Top undercut from grid search: 600.0 nm
Bottom undercut from grid search: 331.5 nm
Largest error of arrival map: 0.25 %
Tempting wrong bottom value f*d: 100.0 nm
Foot speed / etch rate at the end: 1.809
Same ratio from grid search: 1.816
Wall angle at substrate: 33.6 degrees
Rough etch rate: 100 nm/min
Time to clear: 5.00 min
Total etch time: 6.00 min
Bath temperature: 298.15 K
Rough activation energy: 0.35 eV
Rate change for +1 K: 4.7 %
Top undercut, +1 K: 628.0 nm
Bottom undercut, +1 K: 379.9 nm
Top undercut, -1 K: 573.1 nm
Bottom undercut, -1 K: 280.1 nm
Bottom undercut, film 480 nm: 360.0 nm
Bottom undercut, film 520 nm: 299.3 nm
Seepage speed ratio k: 1.2
Top undercut with this seepage: 720.0 nm
Bottom with this seepage (grid): 331.5 nm
Seepage ratio needed to move foot: 1.809
Bottom undercut for k = 3: 385.8 nm
Rough oxide density: 2.2 g/cm3
Rough HF concentration: 4.0 mol/L
Rough HF diffusivity: 1e-05 cm2/s
HF consumption flux: 3.66e-08 mol/(cm2 s)
HF depletion over length R: 0.0055 %
Rough stagnant layer thickness: 100 um
HF depletion over stagnant layer: 0.92 %
Rough oxide/silicon selectivity: 1000
Silicon loss during overetch: 0.10 nm
\end{verbatim}
